# Partial cancellation of errors in RPA static response: a two-level model: test program

```python
"""Two-level model: KS gap error versus electron-hole attraction in static screening.
Tests closed forms (W_x, gap_QP - gap_KS = W_d - W_x, alpha = 4 d^2/D, exact D,
Clausius-Mossotti) against Dyson inversion, finite-field SCF, exact diagonalization,
grid quadrature, lattice sums and a symbolic series. Hartree atomic units."""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, dft, fci

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
def pe(l, x): print(f"{l} = {x:.5f} Ha = {x*EV:.3f} eV")
def pa(l, x): print(f"{l} = {x:.4f} bohr^3 = {x*ANG**3:.4f} A^3")
def close(a, b, tol): assert abs(a - b) <= tol * abs(b), (a, b)

# Fock space of 4 spin orbitals (Jordan-Wigner)
low, sz, I2 = np.array([[0., 1], [0, 0]]), np.diag([1., -1]), np.eye(2)
def ann(k):
    m = np.eye(1)
    for j in range(4):
        m = np.kron(m, sz if j < k else low if j == k else I2)
    return m
ops = [ann(k) for k in range(4)]
Eop = np.array([[sum(ops[2*p+s].T @ ops[2*q+s] for s in (0, 1)) for q in (0, 1)] for p in (0, 1)])
Nel = np.rint(np.diag(Eop[0, 0] + Eop[1, 1])).astype(int)
def ground(h, V, n):
    H = np.einsum('pq,pqab->ab', h, Eop) + 0.5*np.einsum('pqrs,pqab,rsbc->ac', V, Eop, Eop) \
        - 0.5*np.einsum('pqqs,psab->ab', V, Eop)
    i = np.where(Nel == n)[0]
    return np.linalg.eigvalsh(H[np.ix_(i, i)])[0]
def exact_alpha(h, V, z, F=5e-4):
    return -(ground(h+F*z, V, 2) + ground(h-F*z, V, 2) - 2*ground(h, V, 2))/F**2
def exact_gap(h, V): return ground(h, V, 3) + ground(h, V, 1) - 2*ground(h, V, 2)

def scf_alpha(gap, V, W, z, S=0.0, F=1e-5):
    """p/F from a finite-field SCF; W=None is RPA; S*p is the lattice field."""
    g0 = np.diag([1., 0]); g = g0.copy()
    for _ in range(800):
        dg = g - g0
        f = np.diag([0, gap]) + 2*np.einsum('pqrs,rs->pq', V, dg) + (F - 2*S*np.sum(g*z))*z
        if W is not None:
            f = f - np.einsum('prsq,rs->pq', W, dg)
        c = np.linalg.eigh(f)[1][:, 0]
        g = 0.7*g + 0.3*np.outer(c, c)
    return -2*np.sum(g*z)/F
def cohsex_gap(h, V, W):
    f = h + 2*V[:, :, 0, 0] - W[:, 0, 0, :] + 0.5*np.einsum('prrq->pq', W - V)
    e = np.linalg.eigvalsh(f)
    return e[1] - e[0]

def analyse(tag, h, V, z):
    J, K, d = V[0, 0, 1, 1], V[0, 1, 0, 1], abs(z[0, 1])
    gks = h[1, 1] - h[0, 0] + J - V[0, 0, 0, 0]
    Wx, Wd = K*gks/(gks + 4*K), J
    M = V.reshape(4, 4); chi0 = np.diag([0, -2/gks, -2/gks, 0])
    W = np.linalg.solve(np.eye(4) - M @ chi0, M).reshape(2, 2, 2, 2)
    close(W[0, 1, 1, 0], Wx, 1e-10); close(W[0, 0, 1, 1], Wd, 1e-10)
    gqp = cohsex_gap(h, V, W)
    close(gqp - gks, Wd - Wx, 1e-10)
    Evv, Ecc = 2*h[0, 0] + V[0, 0, 0, 0], 2*h[1, 1] + V[1, 1, 1, 1]
    a = (Ecc - Evv)/2; s = np.hypot(a, K)
    Om_ex = h[0, 0] + h[1, 1] + J + K - (Evv + a - s)
    D = {'RPA@QP': gks + 4*K + Wd - Wx, 'RPA@KS': gks + 4*K,
         'BSE': gks + 4*K - 2*Wx, 'exact': Om_ex/(1 - K/s)}
    close(scf_alpha(gqp, V, None, z), 4*d*d/D['RPA@QP'], 1e-6)
    close(scf_alpha(gks, V, None, z), 4*d*d/D['RPA@KS'], 1e-6)
    close(scf_alpha(gqp, V, W, z), 4*d*d/D['BSE'], 1e-6)
    close(exact_alpha(h, V, z), 4*d*d/D['exact'], 1e-4)   # O(F^2) finite difference
    A, B = gqp + 2*K - W[0, 0, 1, 1], 2*K - W[0, 1, 1, 0]
    Om = np.linalg.eigvals(np.array([[A, B], [-B, -A]])).real.max()
    close(Om, np.sqrt(gks*D['BSE']), 1e-10)
    # uniform shift of the interaction: gap drops, neutral response is unchanged
    Vs = V - 0.1*np.einsum('pq,rs->pqrs', I2, I2)
    close(exact_gap(h, V) - exact_gap(h, Vs), 0.1, 1e-9)
    close(exact_alpha(h, Vs, z), exact_alpha(h, V, z), 1e-6)
    print(f"{tag} d = {d:.5f} bohr = {d*ANG:.4f} A")
    for l, x in (('J = W_d', J), ('K', K), ('W_x', Wx), ('gap KS', gks), ('gap QP (COHSEX)', gqp),
                 ('gap exact (charged)', exact_gap(h, V))):
        pe(f"{tag} {l}", x)
    print(f"{tag} Omega: BSE {Om*EV:.3f}, RPA@KS {np.sqrt(gks*D['RPA@KS'])*EV:.3f}, exact {Om_ex*EV:.3f} eV")
    print(f"{tag} cancelled fraction (Wd-Wx)/(Wd+Wx) = {(Wd-Wx)/(Wd+Wx):.4f}")
    for k, x in D.items():
        al = 4*d*d/x
        print(f"{tag} {k}: D = {x:.5f} Ha = {x*EV:.3f} eV, alpha = {al:.4f} bohr^3 = "
              f"{al*ANG**3:.4f} A^3, err {100*(D['exact']/x-1):+.1f} %")
    assert D['RPA@QP'] > D['RPA@KS'] > D['exact']
    return J, K, d, gks, Wx, D

# ---------- Example A: H2, STO-3G ----------
mol = gto.M(atom='H 0 0 -0.7; H 0 0 0.7', unit='Bohr', basis='sto-3g', verbose=0)
zao = mol.intor('int1e_r')[2]; hao = scf.hf.get_hcore(mol)
def run(mf, F=0.0):
    mf.chkfile = None; mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-8
    mf.get_hcore = lambda *args: hao + F*zao
    mf.kernel(); return mf
mf = run(scf.RHF(mol)); C = mf.mo_coeff
h = C.T @ hao @ C; z = C.T @ zao @ C
V = np.einsum('abcd,ap,bq,cr,ds->pqrs', mol.intor('int2e'), C, C, C, C)
print(f"A: H2 STO-3G, R = 1.4 bohr = {1.4*ANG:.4f} A")
print(f"A h_cc-h_vv = {h[1,1]-h[0,0]:.5f}, (vv|vv) = {V[0,0,0,0]:.5f}, (cc|cc) = {V[1,1,1,1]:.5f} Ha")
J, K, d, gks, Wx, D = analyse('A', h, V, z)
close(ground(h, V, 2) + mol.energy_nuc(), fci.FCI(mf).kernel()[0], 1e-8)
grid = dft.gen_grid.Grids(mol); grid.level = 5; grid.build()
phi = dft.numint.eval_ao(mol, grid.coords) @ C
u = np.einsum('gab,a,b->g', mol.intor('int1e_grids', grids=grid.coords), C[:, 0], C[:, 0])
close(h[1, 1] - h[0, 0] + np.sum(grid.weights*u*(phi[:, 1]**2 - phi[:, 0]**2)), gks, 1e-5)
a_hf = -np.sum(run(scf.RHF(mol), 1e-3).make_rdm1()*zao)/1e-3   # unscreened limit W = v
close(a_hf, 4*d*d/(gks + 2*K), 1e-4)
pbe = run(dft.RKS(mol, xc='pbe')); gsl = pbe.mo_energy[1] - pbe.mo_energy[0]
close(scf_alpha(gsl, V, None, z), 4*d*d/(gsl + 4*K), 1e-6)
pe("A gap PBE", gsl); pe("A delta = PBE - KS", gsl - gks); pe("A delta + 2 W_x", gsl - gks + 2*Wx)
pa("A alpha RPA@PBE", 4*d*d/(gsl + 4*K))
print(f"A RPA@PBE err {100*(D['exact']/(gsl+4*K)-1):+.1f} %")
pa("A alpha finite-field PBE", -np.sum(run(dft.RKS(mol, xc='pbe'), 1e-3).make_rdm1()*zao)/1e-3)
pa("A alpha finite-field HF", a_hf)
pe("A gap making RPA exact", D['exact'] - 4*K)

# ---------- Example B: two-site pi bond ----------
t, U, R = 2.6/EV, 11.26/EV, 1.35/ANG
Vo = U/np.sqrt(1 + (U*R)**2)
C = np.array([[1, 1], [1, -1]])/np.sqrt(2)
V = np.einsum('ab,ap,aq,br,bs->pqrs', np.array([[U, Vo], [Vo, U]]), C, C, C, C)
h = C.T @ np.array([[0, -t], [-t, 0]]) @ C; z = C.T @ np.diag([-R/2, R/2]) @ C
print(f"B: t = 2.6 eV, U = 11.26 eV, R = 1.35 A = {R:.4f} bohr")
pe("B Ohno V", Vo)
J, K, d, gks, Wx, D = analyse('B', h, V, z)
s = np.hypot(2*t, K)
close(D['exact'], s*(s + K)/(s - K), 1e-10); close(exact_gap(h, V), J - K - 2*t + 2*s, 1e-10)
x = sp.symbols('x'); ss = sp.sqrt(1 + x**2)
assert sp.expand(sp.series(ss*(ss + x)/(ss - x), x, 0, 3).removeO() - (1 + 2*x + 5*x**2/2)) == 0

# ---------- crystal of B units ----------
a = 7.0; n = a**-3
zz = np.arange(-20000., 20001.); S = 0.0     # needle-shaped dipole sum, columns along z
for i in range(-4, 5):
    for j in range(-4, 5):
        w = zz if (i or j) else zz[zz != 0]
        r2 = i*i + j*j + w*w
        S += np.sum((3*w*w - r2)/r2**2.5)
close(S, 4*np.pi/3, 1e-6)
def cluster(L, test=False):
    m = np.arange(-L, L + 1)*a
    X, Y, Z = (q.ravel() for q in np.meshgrid(m, m, m, indexing='ij'))
    dz2 = (Z[:, None] - Z)**2
    r2 = (X[:, None] - X)**2 + (Y[:, None] - Y)**2 + dz2
    np.fill_diagonal(r2, 1.0)
    T = (3*dz2 - r2)/(r2*r2*np.sqrt(r2)); np.fill_diagonal(T, 0.0)
    c = len(X)//2
    E0 = Z/r2[c]**1.5                       # field of a unit charge at the centre
    KM = K*np.eye(len(X)) - d*d*T
    sol = np.linalg.solve(gks*np.eye(len(X)) + 4*KM, np.array([d*E0, KM[c]]).T)
    P, wx = 4*d*E0 @ sol[:, 0], K - 4*KM[c] @ sol[:, 1]
    if test:
        p = np.zeros(len(X))
        for _ in range(200):
            p = 4*d*d/D['RPA@KS']*(E0 + T @ p)
        close(p @ E0, P, 1e-9)
        k, Uv = np.linalg.eigh(KM)
        close(np.sum(Uv[c]**2*k*gks/(gks + 4*k)), wx, 1e-9)
    return P, wx
res = np.array([cluster(L, L == 3) for L in (3, 4, 5, 6)])
inv = 1/(np.array([3, 4, 5, 6]) + 0.5)
P1, P = (np.polyfit(inv[i:i+3], res[i:i+3, 0], 2)[-1] for i in (0, 1))
close(P1, P, 2e-2)                          # size-extrapolation uncertainty
assert abs(res[3, 1] - res[2, 1]) < 2e-5
Wxc = res[3, 1]
Wc = np.zeros((2, 2, 2, 2))
for idx in np.ndindex(2, 2, 2, 2):
    if sum(idx) % 2 == 0:
        Wc[idx] = V[idx] - P if idx[0] == idx[1] else Wxc
gq = cohsex_gap(h, V, Wc); close(gq - gks, J - P - Wxc, 1e-10)
Lf = 16*np.pi*n*d*d/3
eps = lambda Dn: 1 + 3*Lf/(Dn - Lf)
print(f"C: a = {a} bohr = {a*ANG:.4f} A, n = {n:.6f} bohr^-3, lattice sum = {S:.6f}")
print("C P(L=3..6) eV:", np.round(res[:, 0]*EV, 4), f"fits {P1*EV:.3f}, {P*EV:.3f}")
for l, v in (('P', P), ('W_d', J - P), ('W_x', Wxc), ('gap QP', gq), ('L', Lf)):
    pe("C " + l, v)
for l, Dn, g_, W_ in (('RPA@QP', gks + 4*K + J - P - Wxc, gq, None), ('RPA@KS', gks + 4*K, gks, None),
                      ('BSE', gks + 4*K - 2*Wxc, gq, Wc)):
    close(1 + 4*np.pi*n*scf_alpha(g_, V, W_, z, S*n), eps(Dn), 1e-6)
    print(f"C {l}: D = {Dn:.5f} Ha = {Dn*EV:.3f} eV, eps = {eps(Dn):.4f}, "
          f"err(eps-1) {100*((eps(Dn)-1)/(eps(D['exact'])-1)-1):+.1f} %")
y = 4*np.pi*n*exact_alpha(h, V, z)/3
close((1 + 2*y)/(1 - y), eps(D['exact']), 1e-4)
print(f"C reference (exact unit alpha): eps = {eps(D['exact']):.4f}")
D0 = D['RPA@KS']; sens = -(eps(D0) - 1)/(D0 - Lf)
ff = lambda g_: 1 + 4*np.pi*n*scf_alpha(g_, V, None, z, S*n)
close((ff(gks + 1e-4) - ff(gks - 1e-4))/2e-4, sens, 1e-4)
print(f"C d eps/d gap at RPA@KS = {sens/EV:.4f} per eV")
pe("C gap making RPA = BSE", gks - 2*Wxc); pe("C gap making RPA = reference", D['exact'] - 4*K)
print("ALL CHECKS PASSED")
```

Output:

```
A: H2 STO-3G, R = 1.4 bohr = 0.7408 A
A h_cc-h_vv = 0.77719, (vv|vv) = 0.67459, (cc|cc) = 0.69750 Ha
A d = 0.93102 bohr = 0.4927 A
A J = W_d = 0.66356 Ha = 18.056 eV
A K = 0.18126 Ha = 4.932 eV
A W_x = 0.09313 Ha = 2.534 eV
A gap KS = 0.76616 Ha = 20.848 eV
A gap QP (COHSEX) = 1.33660 Ha = 36.371 eV
A gap exact (charged) = 1.28959 Ha = 35.092 eV
A Omega: BSE 27.209, RPA@KS 29.086, exact 26.340 eV
A cancelled fraction (Wd-Wx)/(Wd+Wx) = 0.7539
A RPA@QP: D = 2.06163 Ha = 56.100 eV, alpha = 1.6818 bohr^3 = 0.2492 A^3, err -39.5 %
A RPA@KS: D = 1.49120 Ha = 40.578 eV, alpha = 2.3251 bohr^3 = 0.3445 A^3, err -16.3 %
A BSE: D = 1.30494 Ha = 35.509 eV, alpha = 2.6570 bohr^3 = 0.3937 A^3, err -4.4 %
A exact: D = 1.24739 Ha = 33.943 eV, alpha = 2.7795 bohr^3 = 0.4119 A^3, err +0.0 %
A gap PBE = 0.74239 Ha = 20.202 eV
A delta = PBE - KS = -0.02377 Ha = -0.647 eV
A delta + 2 W_x = 0.16248 Ha = 4.421 eV
A alpha RPA@PBE = 2.3628 bohr^3 = 0.3501 A^3
A RPA@PBE err -15.0 %
A alpha finite-field PBE = 2.9328 bohr^3 = 0.4346 A^3
A alpha finite-field HF = 3.0719 bohr^3 = 0.4552 A^3
A gap making RPA exact = 0.52236 Ha = 14.214 eV
B: t = 2.6 eV, U = 11.26 eV, R = 1.35 A = 2.5511 bohr
B Ohno V = 0.28457 Ha = 7.744 eV
B d = 1.27557 bohr = 0.6750 A
B J = W_d = 0.34919 Ha = 9.502 eV
B K = 0.06461 Ha = 1.758 eV
B W_x = 0.02747 Ha = 0.747 eV
B gap KS = 0.19110 Ha = 5.200 eV
B gap QP (COHSEX) = 0.51282 Ha = 13.954 eV
B gap exact (charged) = 0.49692 Ha = 13.522 eV
B Omega: BSE 7.472, RPA@KS 7.976, exact 7.247 eV
B cancelled fraction (Wd-Wx)/(Wd+Wx) = 0.8542
B RPA@QP: D = 0.77126 Ha = 20.987 eV, alpha = 8.4384 bohr^3 = 1.2504 A^3, err -49.2 %
B RPA@KS: D = 0.44954 Ha = 12.233 eV, alpha = 14.4775 bohr^3 = 2.1453 A^3, err -12.8 %
B BSE: D = 0.39461 Ha = 10.738 eV, alpha = 16.4928 bohr^3 = 2.4440 A^3, err -0.7 %
B exact: D = 0.39184 Ha = 10.663 eV, alpha = 16.6094 bohr^3 = 2.4613 A^3, err +0.0 %
C: a = 7.0 bohr = 3.7042 A, n = 0.002915 bohr^-3, lattice sum = 4.188790
C P(L=3..6) eV: [0.6601 0.6936 0.715  0.73  ] fits 0.813, 0.813
C P = 0.02988 Ha = 0.813 eV
C W_d = 0.31931 Ha = 8.689 eV
C W_x = 0.02699 Ha = 0.735 eV
C gap QP = 0.48341 Ha = 13.154 eV
C L = 0.07948 Ha = 2.163 eV
C RPA@QP: D = 0.74186 Ha = 20.187 eV, eps = 1.3600, err(eps-1) -52.8 %
C RPA@KS: D = 0.44954 Ha = 12.233 eV, eps = 1.6443, err(eps-1) -15.6 %
C BSE: D = 0.39556 Ha = 10.764 eV, eps = 1.7544, err(eps-1) -1.2 %
C reference (exact unit alpha): eps = 1.7633
C d eps/d gap at RPA@KS = -0.0640 per eV
C gap making RPA = BSE = 0.13711 Ha = 3.731 eV
C gap making RPA = reference = 0.13339 Ha = 3.630 eV
ALL CHECKS PASSED
```
